Coherent semiconductor Bloch equations from the Hartree-Fock factorization

**1. Two momenta, two electrons**

Take a crystal with two momenta, 1 and 2. Each has a conduction orbital of energy E_c and a valence orbital of energy E_v, and each holds one electron, both with the same spin. Light can put the electron at momentum k into a superposition

χ_k = (c_k, v_k), |c_k|² + |v_k|² = 1.

Let the Coulomb interaction transfer momentum with strength V while each particle stays in its band. Electron 1 can go to momentum 2 while electron 2 goes to momentum 1. The final state is the initial one with the electrons interchanged, so antisymmetry gives a minus sign, and each transfer contributes an overlap of band amplitudes:

W_x = −V |χ_1†χ_2|².

Varying the energy with respect to χ_1† gives

iħ dχ_1/dt = h_0 χ_1 − V χ_2 (χ_2†χ_1).

With f_2 = |c_2|² and p_2 = c_2 v_2*, the second term acts on χ_1 as a 2×2 matrix. Its off-diagonal element −V p_2 stands where the light field puts −dE, d being the dipole and E the field. Its diagonal elements are −V f_2 (conduction) and −V(1 − f_2) (valence), so the transition energy is

E_c − E_v + V − 2V f_2.

Exchange thus changes both the driving field and the transition energy.

If both electrons move alike, χ_1 = χ_2, the extra term is −Vχ_1, a common phase. The resonance lies at E_c − E_v for any excitation strength. Exciting one electron alone costs V more, because the overlap with its partner is lost. When the electrons move alike, the two exchange effects thus cancel, and dropping only one of them would leave a false shift of the resonance.

**2. The model**

Let a_λk remove an electron from band λ = c, v at wavevector k. For one spin direction,

H = Σ E_λk a†_λk a_λk − E(t) Σ (d_k a†_ck a_vk + h.c.) + H_C,

H_C = ½ Σ_{q≠0} V_q a†_{λ,k+q} a†_{λ',k'−q} a_{λ'k'} a_{λk},

with summation over λ, λ', k, k', q, and V_q = V_{−q} real. The term q = 0 is cancelled by the neutral background. The crystal is homogeneous, and the field is uniform over the excited region. Coulomb processes that change a particle's band are left out, as is acceleration within a band. The second spin direction is treated as an equal copy. The Coulomb force does couple the two spins, but in the Hartree-Fock closure below it could do so only through the Hartree term, which vanishes in a homogeneous crystal.

The quantities sought are the elements of

ρ_k^{ji} = <a†_ik a_jk>,

namely the polarization p_k = ρ_k^{cv} = <a†_vk a_ck>, the electron occupation f^e_k = ρ_k^{cc} and the hole occupation f^h_k = 1 − ρ_k^{vv}. Homogeneity means that averages between different k vanish.

**3. The exact equation of motion**

For any four fermion operators,

[a_s, a†_1 a†_2 a_3 a_4] = (δ_s1 a†_2 − δ_s2 a†_1) a_3 a_4.

Apply this to [a_jk, H_C]. The first delta gives

½ Σ V_q a†_{λ,k'−q} a_{λk'} a_{j,k−q}.

The second gives −½ Σ V_q a†_{λ,k'+q} a_{j,k+q} a_{λk'}. Exchanging the two annihilators reverses the sign, and replacing q by −q turns the result into the first expression. The halves add:

[a_jk, H_C] = Σ_{q≠0,λ,k'} V_q a†_{λ,k'−q} a_{λk'} a_{j,k−q}.

The one-particle part gives Σ_l h0_k^{jl} a_lk, where h0_k has diagonal elements E_ck, E_vk and off-diagonal element h0_k^{cv} = −d_k E. Since [a†_i, H] = −([a_i, H])†,

iħ dρ_k^{ji}/dt = X^{ji} − (X^{ij})*, X^{ji} = <a†_ik [a_jk, H]>.

The Coulomb part of X contains averages of four operators, whose own equations contain six. Some closure is needed.

**4. Hartree-Fock factorization**

The closure is

<a†_1 a†_2 a_3 a_4> = <a†_1 a_4><a†_2 a_3> − <a†_1 a_3><a†_2 a_4>.

It holds in a Gaussian state, one in which some set of orbitals μ is occupied independently with probabilities n_μ; a Slater determinant is the case n_μ = 0 or 1. In that set, <a†_μ a†_ν a_σ a_τ> vanishes unless the removed orbitals are those restored. It is n_μ n_ν for τ = μ, σ = ν, and −n_μ n_ν for σ = μ, τ = ν, with μ ≠ ν. For μ = ν both sides are zero. Both sides transform alike under a change of orbitals, so the rule holds in any basis.

In X the average is <a†_ik a†_{λ,k'−q} a_{λk'} a_{j,k−q}>. The first product contains <a†_ik a_{j,k−q}>, which is zero for q ≠ 0: this is the missing Hartree term. The second requires k' = k:

X_C^{ji} = −Σ_{q≠0,λ} V_q ρ_{k−q}^{jλ} ρ_k^{λi}.

Renaming k − q as q gives a matrix product:

X_C = S_k ρ_k, S_k = −Σ_{q≠k} V_{k−q} ρ_q.

The one-particle part of X is h0_k ρ_k. The subtracted term (X^{ij})* is the element ji of (h_k ρ_k)† = ρ_k h_k. Hence

iħ dρ_k/dt = [h_k, ρ_k], h_k = h0_k + S_k.

For a ring of four k points (256 many-electron states) the exact commutator was evaluated numerically in a random Gaussian state. The derivatives of p, f^e and f^h agreed with this equation to 1.1×10⁻¹⁶, with band energies of order one. In an equal mixture of two Gaussian states, which is itself correlated, the largest discrepancy was 0.080.

The factorization therefore gives the correct derivative at an instant when the state is Gaussian. H_C then builds correlations, and the error of the averages starts generically as t². On the ring, doubling a short time multiplied it by 4.00.

**5. The Bloch equations**

The off-diagonal element of h_k is

h^{cv} = −d_k E − Σ V_{k−q} p_q = −ħΩ_k.

The cv element of the commutator is

h^{cc}p + h^{cv}ρ^{vv} − ρ^{cc}h^{cv} − p h^{vv} = (h^{cc} − h^{vv}) p − (1 − f^e − f^h) ħΩ.

For the energies, insert ρ^{vv} = 1 − f^h:

h^{cc} = E_ck − Σ V_{k−q} f^e_q,
h^{vv} = E_vk − Σ V_{k−q} + Σ V_{k−q} f^h_q.

The constant sum is exchange with the full valence band. It is already present in the unexcited crystal and belongs to the valence energy, ε_vk = E_vk − Σ_{q≠k} V_{k−q}. If ε_c − ε_v is taken from a known band gap, this sum must not be added again.

For the occupation, iħ df^e/dt = h^{cv}p* − p h^{vc} = ħ(−Ωp* + Ω*p). The bracket is −2i Im(Ωp*), so df^e/dt = −2 Im(Ωp*). The vv element has the opposite sign, and f^h = 1 − ρ^{vv} restores it. The result is

iħ dp_k/dt = [ε_ck − ε_vk − Σ V_{k−q}(f^e_q + f^h_q)] p_k − (1 − f^e_k − f^h_k) ħΩ_k,

df^e_k/dt = df^h_k/dt = −2 Im(Ω_k p_k*),

ħΩ_k = d_k E + Σ V_{k−q} p_q.

Here Ω is defined by the coupling energy itself. For a resonant two-level system with constant Ω the population oscillates at 2Ω.

**6. What the exchange sums can and cannot do**

Summed over k, the exchange part of df/dt is proportional to Im ΣΣ V_{k−q} p_q p_k*. Interchanging k and q gives the complex conjugate, so the double sum is real and the contribution vanishes. Exchange moves excitation between k values, while the external field changes the total number of pairs.

Start from the unexcited crystal, so that f^e = f^h = f. From the p equation,

d|p|²/dt = 2 Re(p* dp/dt) = −2(1 − 2f) Im(Ωp*),

because the transition energy drops out. Also

d(f − ½)²/dt = 2(f − ½)(−2 Im Ωp*) = +2(1 − 2f) Im(Ωp*).

The sum is constant:

|p_k|² + (f_k − ½)² = ¼.

Thus |p| cannot exceed ½, and an empty k point must have p = 0. This holds without scattering.

After the pulse the mean-field energy

W = Σ ε_k f_k − ΣΣ V_{k−q}(f_k f_q + p_k* p_q), ε_k = ε_ck − ε_vk,

is also conserved. Write D_k = Σ V_{k−q} p_q and ε̃_k = ε_k − 2Σ V_{k−q} f_q. Then

dW/dt = Σ ε̃ df/dt − 2 Re Σ D* dp/dt.

With E = 0 the first term is Σ(2ε̃/ħ) Im(D*p). In the second, the part of dp/dt containing (1 − 2f)D gives an imaginary product and drops out; the rest gives −Σ(2ε̃/ħ) Im(D*p). The terms cancel.

The exchange terms in the p equation also cancel in a special case, when p and f do not depend on k. With v = Σ_{q≠k} V_{k−q}, the energy sum contributes −2vfp and the Rabi sum contributes −(1 − 2f)vp. Their total is −vp: the nonlinear exchange terms cancel, as for the two electrons of part 1. When p and f vary with k, the cancellation is in general partial.

**7. Weak light: the exciton**

For weak light f is of second order in the field, and to first order

iħ dp_k/dt = ε_k p_k − Σ V_{k−q} p_q − d_k E.

Let ε_k = E_g + ħ²k²/2μ, with 1/μ = 1/m_e + 1/m_h, and V_q = e²/(ε_0 ε_r q²) per unit volume. Define

a0 = 4πε_0 ε_r ħ²/(μe²), Ry = ħ²/(2μa0²).

In these units energies are measured from E_g, and V_q = 8π/q² is the transform of 2/r. The free motion obeys

−∇²ψ − (2/r)ψ = Eψ.

For ψ = e^{−r}, ∇²ψ = (1 − 2/r)ψ, so E = −1. The sum in the Rabi frequency produces a bound exciton one Rydberg below the gap.

In an isotropic bulk crystal the average of 1/|k−q|² over angles is

½∫_{−1}^{1} dx/(k² + q² − 2kqx) = (1/2kq) ln|(k+q)/(k−q)|.

Multiplying by 8π q²dq/(2π²) gives the exchange sum:

Σ V_{k−q} p_q = (2/πk) ∫_0^∞ q ln|(k+q)/(k−q)| p_q dq.

On the grid used below, this kernel puts the 1s level at −0.9999 Ry.

**8. A strong pulse in bulk GaAs**

The parameters are rough values for GaAs near 10 K: m_e = 0.067 m0, m_h = 0.45 m0, ε_r = 12.9, E_g = 1520 meV and d0/e = 0.5 nm. The dipole is d_k = d0/[1 + ħ²k²/(2μE_g)]. Then μ = 0.0583 m0, Ry = 4.77 meV, a0 = 11.7 nm and ħ/Ry = 138 fs.

The field in the layer is E0 exp(−t²/τ²) cos ωt, with E0 = 20 kV/cm and τ = 100 fs. The photon energy is 1515.2 meV, one Rydberg below the gap. Writing p = p̃ e^{−iωt} and dropping terms that oscillate at 2ω replaces ε_k by ε_k − ħω and leaves half the field amplitude:

d0E0/2 = ½ × 0.5 nm × 2×10⁻³ V/nm × e = 0.50 meV.

At the pulse peak, near k = 0, ħ|Ω| is 1.78 meV, or 3.56 times the bare drive. At 350 fs the external envelope is e^{−12.25} of its peak, yet the exchange field is still 2.51 meV: the polarization acts on itself.

At fixed pulse and photon energy, the pair densities for both spins are

both sums: 8.8×10¹⁵ cm⁻³
neither sum: 3.7×10¹⁴ cm⁻³
Rabi sum alone: 8.8×10¹⁵ cm⁻³
energy sum alone: 3.8×10¹⁴ cm⁻³

The size of the factor of 24 between the first two can be understood from the electron-hole attraction, beginning with the 1s exciton. Its normalized wavefunction is ψ = e^{−r}/√π, with transform φ_k = 8√π/(1+k²)². A source constant in k excites it in proportion to ψ(0) = 1/√π. On resonance the time integral of the drive is

θ = (0.50 meV × 100 fs × √π)/(658 meV fs) = 0.135.

The 1s part of p is therefore iθφ_k/√π = 8iθ/(1+k²)². Its pair density for two spins is

2θ²/(πa0³) = 7.2×10¹⁵ cm⁻³,

of the same order as the full result. The closeness is partly accidental. The k dependence of d_k lowers the 1s part to 5.8×10¹⁵ cm⁻³, while the pulse, whose bandwidth ħ/τ = 6.6 meV exceeds Ry, also excites the higher excitons and the Coulomb-enhanced continuum. All states together give a first-order density of 9.1×10¹⁵ cm⁻³, of which the 1s state supplies 64 %. Without the sums, each k point responds alone with detuning (1 + k²) Ry, k being in units of 1/a0. To first order in the field, and with d_k = d0, the density is then

(θ²/π²a0³) ∫_0^∞ k² exp[−(1+k²)²(Ry τ/ħ)²/2] dk = 3.8×10¹⁴ cm⁻³.

Moving the laser to the band edge would replace 1 + k² by k² and raise this about 2.5 times, so detuning alone does not explain the factor of 24.

The exciton estimate gives |p| = 8θ = 1.08 at k = 0, above the bound ½, so weak-field theory must fail there. The total density is much less affected: at the same wavevector cutoff the full result lies about 2 % below the first-order density of all states. In the full solution the occupation near k = 0 reaches 0.99 at 500 fs, almost complete inversion.

The transition-energy shift is −0.49 meV at the pulse peak and −8.0 meV at 500 fs, the latter larger than the Rydberg. Yet the energy sum changes the density by less than one per cent when the Rabi sum is present. It raises the density by 0.6 %, a difference that stays the same when the grid and the cutoff are changed. Once the pulse is over, the shift can no longer change the density, because without the external field the number of pairs is conserved (part 6).

The values of this part use a wavevector cutoff of 30/a0. Raising it to 70/a0 moves the last digit: the density becomes 8.9×10¹⁵ cm⁻³, the peak ħ|Ω| 1.79 meV (3.58 times the bare drive), the exchange field at 350 fs 2.50 meV, and the shifts −0.50 and −8.1 meV.

**9. How far this describes GaAs**

The most serious omission is screening. For slowly varying static potentials, and for free carriers that have lost their polarization,

κ² = (e²/ε_0ε_r) Σ_{e,h} (1/π²) ∫ k² (−∂f/∂ε) dk = (e²/ε_0ε_r)(m_e + m_h)/(π²ħ²) ∫ f dk,

after using dε = ħ²k dk/m and integrating by parts. The final occupations give 1/κ = 4.3 nm, shorter than a0. It is also shorter than the inverse rms wavevector, about 13.5 nm, so the potential does not vary slowly on that scale. The formula therefore shows that fully developed screening would be strong, but not its exact size. The plasma period is about 1 ps, so screening is not fully formed during the pulse but matters soon afterwards. The near inversion and the −8 meV shift are results of the unscreened model, not predictions for GaAs at 500 fs. The pulse-peak values are less exposed.

Carrier scattering is harder to size. In Born approximation the screened potential has the cross-section 16π/[a0²κ²(κ²+4k²)], about 0.65 a0² at the rms wavevector 0.074 nm⁻¹. With relative speed ħk/μ this gives 8.8 ps. The Born approximation is itself rough for a potential this strong, so the figure is uncertain by a factor of about two. The estimate assumes complete static screening, which weakens collisions, and it is not a coherence time. Real GaAs at such densities loses its polarization within roughly a picosecond or less, so the coherent equations suit the pulse itself better than the time after it.

Lattice polarizability also matters. With the high-frequency constant 10.9 in place of 12.9, Ry rises from 4.77 to 6.68 meV. With the laser retuned to the exciton, the 1s estimate of the density scales as a0^{−3} and would rise by (12.9/10.9)³ = 1.66. The other states do not share this growth, and the full equations give a rise of about 1.35. Only 0.24 % of the electrons lie above the rough optical-phonon energy of 36 meV, so direct phonon emission is a small channel here.

Light holes, with mass 0.08 m0 and one third of the heavy-hole strength assumed, would add about 16 % to weak continuum absorption if the electron-hole attraction is neglected. Heavy-hole masses from 0.35 to 0.85 m0 move Ry between 4.60 and 5.08 meV. The electron-hole exchange scale, 2d0²/(10.9 π ε_0 a0³), is 0.16 meV, and the thermal energy at 10 K is 0.86 meV, both below Ry.

Most of the remaining corrections are small for this pulse; the one from large wavevectors is not. Counter-rotating terms amount to 3 % of the bare drive. Pairs more than 300 meV above the gap, where parabolic bands are doubtful, supply an exchange field of about 10 % of the bare drive, or 0.05 meV. This field acts as extra drive on the low-lying states, so it matters more than its size beside 1.78 meV suggests: removing these pairs lowers the density by about 18 % and the peak ħ|Ω| by 9 %, and taking d_k = d0 raises the density by about 20 %. The density is therefore sensitive, at up to this level, to the bands and dipole assumed at large k. At the rms wavevector the electron energy is 0.2 % of the gap. The field swings k by about 0.015/a0 within a band. The layer must also be optically thin; otherwise the emitted field has to be added to E.

The numerical output below lists the values for this pulse.

Calculated quantities

```
Gaussian state, factorization error: 1.1e-16
mixed correlated state, same error: 0.080
error growth when time doubles: 4.00
electron, hole mass: 0.067, 0.45 m0
static dielectric constant: 12.9
band gap: 1520 meV
dipole d0/e: 0.5 nm
peak field: 20 kV/cm
pulse tau: 100 fs
reduced mass: 0.0583 m0
exciton Rydberg: 4.768 meV
exciton radius a0: 11.71 nm
time unit hbar/Ry: 138.0 fs
photon energy: 1515.23 meV
1s energy on grid: -0.9999 Ry
weak-pulse relative error: 1.2e-06
bare drive d0 E0/2: 0.500 meV
k of quoted point: 1.7e-05 1/nm
|hbar Omega| at peak, k near 0: 1.781 meV
|Omega|/bare drive at peak: 3.56
exchange field at 350 fs: 2.506 meV
pair-energy shift at peak: -0.492 meV
pair-energy shift at 500 fs: -8.032 meV
occupation near k=0 at 500 fs: 0.9914
pair density, both sums: 8.816e+15 cm^-3
pair density, no sums: 3.741e+14 cm^-3
pair density, Rabi sum only: 8.762e+15 cm^-3
pair density, energy sum only: 3.787e+14 cm^-3
density ratio, both/no sums: 23.56
coherence invariant error: 6.2e-14
energy drift after pulse: 4.3e-09 Ry per pair
density change on finer grid: 0.56 %
rms k after pulse: 0.074 1/nm
static screening length: 4.3 nm
plasma period: 1029 fs
Born carrier scattering time: 8760 fs
LO phonon energy (rough input): 36 meV
electrons above LO energy: 0.24 %
high-frequency dielectric constant: 10.9
Rydberg with that constant: 6.68 meV
light-hole mass (rough input): 0.08 m0
light-hole Rydberg: 2.98 meV
light/heavy continuum absorption: 16 %
heavy-hole mass range: 0.35 to 0.85 m0
Rydberg over that range: 4.60 to 5.08 meV
electron energy/gap at rms k: 0.21 %
counter-rotating part/bare drive: 3.0 %
part from pairs above 300 meV/bare: 9.6 %
intraband k swing times a0: 0.0155
electron-hole exchange scale: 0.165 meV
thermal energy at 10 K: 0.86 meV
```
